**Layer polarizations, their Berry-phase sum and the role of neutral layers**

The program tests that the layer polarizations p_j = (1/S)[Σ Q z − 2 Σ z̄] add up to c·P_z, where Q and z are core charges and heights, z̄ are mean hybrid Wannier centres, S is the in-plane cell area and c the stacking period. The model is a polar two-layer stack with four orbitals and two electron pairs per cell. The program asserts that Wilson-loop centres agree with eigenvalues of the projected position operator in an open slab, at three values of the in-plane hopping factor. It also asserts that the layer sum agrees with a determinant Berry phase in a random gauge, with the slab dipole gained per added cell, and with the integrated adiabatic current. The output gives P_z = 0.00432 e/Å² (0.0692 C/m²) from the layers, the Berry phase and the current. When the origin moves by 1.7 Å, the neutral layers keep their values, while planes of charge ±1 e change by ±0.106 e/Å and their sum stays fixed. A second neutral grouping gives different layer values and changes P_z by one quantum e/S.

## Numerical check

```python
# Result under test: layer polarizations
#   p_j = (1/S) [ sum of core charge * height - 2 * sum of mean hybrid Wannier centres ]
# add up to c * P_z, with P_z the Berry-phase polarization, and a single p_j is
# independent of the origin only if its layer is neutral.
# S: in-plane cell area, c: stacking period, charges in units of e (electron = -1).
# Model: orbitals A1, C1, A2, C2 (anion, cation of layers 1 and 2), one electron
# pair per layer, core charge +1 on each site, diagonal position operator.
# lam scales the cation displacements from 0 (mirror symmetric) to 1 (polar).
# f = 4 cos(kx a/2) cos(ky a/2) carries the whole in-plane wavevector dependence.
import numpy as np
from scipy import constants

A_LAT, C_LAT = 4.0, 6.0                     # angstrom
AREA = A_LAT**2
DISP = np.array([0.20, 0.10])               # cation displacements, angstrom
ONSITE = np.array([-2.0, 2.0, -3.0, 3.0])   # eV
T_IN, T_Z, RHO = 0.4, 0.8, 1.0              # eV, eV, angstrom
CORE = np.ones(4)
ANION = np.array([0, 2])


def heights(lam):
    d1, d2 = lam * DISP
    return np.array([0.0, d1, C_LAT / 2, C_LAT / 2 + d2])


def bonds(lam):
    """(i, j, cell of j, amplitude, in-plane flag), only interlayer amplitudes vary with length."""
    tau = heights(lam)
    out = [(0, 1, 0, T_IN, True), (2, 3, 0, T_IN, True)]
    for i, j, cell in [(0, 3, 0), (0, 3, -1), (2, 1, 1), (2, 1, 0)]:
        length = abs(tau[j] + cell * C_LAT - tau[i])
        out.append((i, j, cell, T_Z * np.exp(-(length - C_LAT / 2) / RHO), False))
    return out


def bloch(kz, f, lam, k_derivative=False):
    h = np.zeros((len(f), len(kz), 4, 4), complex)
    if not k_derivative:
        h[..., range(4), range(4)] = ONSITE
    for i, j, cell, t, inplane in bonds(lam):
        amp = t * np.exp(1j * kz * cell * C_LAT)[None, :]
        amp = amp * (f[:, None] if inplane else np.ones((len(f), 1)))
        if k_derivative:
            amp = amp * 1j * cell * C_LAT
        h[..., i, j] += amp
        h[..., j, i] += amp.conj()
    return h


def kz_grid(n):
    return 2 * np.pi / C_LAT * np.arange(n) / n


def inplane_grid(n):
    k = 2 * np.pi * np.arange(n) / n
    return (4 * np.outer(np.cos(k / 2), np.cos(k / 2))).ravel()


def dagger(m):
    return np.swapaxes(m.conj(), -1, -2)


def overlaps(vec, lam, origin):
    b = 2 * np.pi / C_LAT / vec.shape[1]
    phase = np.exp(-1j * b * (heights(lam) + origin))
    return dagger(vec) @ (phase[:, None] * np.roll(vec, -1, axis=1))


def fold(x):
    return (x + C_LAT / 2) % C_LAT - C_LAT / 2


def sheets(f, lam, origin=0.0, nkz=300):
    """Hybrid Wannier centres, column j on the branch nearest anion j."""
    vec = np.linalg.eigh(bloch(kz_grid(nkz), f, lam))[1][..., :2]
    u, _, vh = np.linalg.svd(overlaps(vec, lam, origin))
    link = u @ vh
    loop = link[:, 0]
    for s in range(1, nkz):
        loop = loop @ link[:, s]
    z = -C_LAT / (2 * np.pi) * np.angle(np.linalg.eigvals(loop))
    home = heights(lam)[ANION] + origin
    delta = fold(z[:, :, None] - home[None, None, :])
    pick = np.argmin(abs(delta), axis=1)
    assert np.all(pick[:, 0] != pick[:, 1])
    rows = np.arange(len(f))
    return np.stack([home[j] + delta[rows, pick[:, j], j] for j in (0, 1)], axis=1)


def slab(f, cells, lam):
    """Open slab: heights, orbital populations per spin, eigenvalues of PzP."""
    h = np.diag(np.tile(ONSITE, cells))
    for n in range(cells):
        for i, j, cell, t, inplane in bonds(lam):
            if 0 <= n + cell < cells:
                p, q = 4 * n + i, 4 * (n + cell) + j
                h[p, q] += t * (f if inplane else 1.0)
                h[q, p] = h[p, q]
    z = (heights(lam)[None, :] + C_LAT * np.arange(cells)[:, None]).ravel()
    occ = np.linalg.eigh(h)[1][:, :2 * cells]
    return z, np.sum(occ**2, axis=1), np.linalg.eigvalsh(occ.T @ (z[:, None] * occ))


def partition(groups, zion, zbar):
    """Each group: (core indices, sheet indices) -> polarizations and charges."""
    p = [(sum(CORE[i] * zion[i] for i in g) - 2 * sum(zbar[n] for n in s)) / AREA
         for g, s in groups]
    q = [sum(CORE[i] for i in g) - 2 * len(s) for g, s in groups]
    return np.array(p), np.array(q)


f_grid = inplane_grid(12)
tau = heights(1.0)
energies = np.linalg.eigvalsh(bloch(kz_grid(60), f_grid, 1.0))
gap = energies[..., 2].min() - energies[..., 1].max()
assert gap > 0

# Centres: symmetric reference, grid convergence, and the open-slab definition
sheet0, sheet1 = sheets(f_grid, 0.0), sheets(f_grid, 1.0)
assert np.allclose(sheet0, [0.0, C_LAT / 2], atol=1e-6)
zbar = sheet1.mean(axis=0)
assert np.allclose(zbar, sheets(inplane_grid(18), 1.0).mean(axis=0), atol=1e-5)
gap_inside = sheet1[:, 1].min() - sheet1[:, 0].max()
gap_next = C_LAT + sheet1[:, 0].min() - sheet1[:, 1].max()
assert min(gap_inside, gap_next) > 0
f_test = np.array([0.0, 2.0, 4.0])
z_test = sheets(f_test, 1.0)
CELLS = 14
slab_error = 0.0
for f, centres in zip(f_test, z_test):
    eig = slab(f, CELLS, 1.0)[2]
    for zc in centres:
        slab_error = max(slab_error, np.min(abs(eig - zc - C_LAT * (CELLS // 2))))
assert slab_error < 1e-5

# Neutral layers and their sum
neutral = [((0, 1), (0,)), ((2, 3), (1,))]
p_layer, q_layer = partition(neutral, tau, zbar)
P_layers = p_layer.sum() / C_LAT

# Berry phase from determinants of overlaps in a random gauge
rng = np.random.default_rng(5)
vec = np.linalg.eigh(bloch(kz_grid(300), f_grid, 1.0))[1][..., :2]
noise = rng.normal(size=vec.shape[:2] + (2, 2)) + 1j * rng.normal(size=vec.shape[:2] + (2, 2))
vec = vec @ np.linalg.qr(noise)[0]
phase_sum = np.angle(np.linalg.det(overlaps(vec, 1.0, 0.0))).sum(axis=1)
home_sum = tau[ANION].sum()
berry_sum = home_sum + fold(-C_LAT / (2 * np.pi) * phase_sum - home_sum)
P_berry = (CORE @ tau - 2 * berry_sum.mean()) / (AREA * C_LAT)
assert abs(P_berry - P_layers) < 1e-9

# Slab dipole per area from site populations: increment on adding one cell
dipoles = []
for cells in (CELLS - 1, CELLS):
    total = 0.0
    for f in f_grid:
        z, pop, _ = slab(f, cells, 1.0)
        total += np.sum((1.0 - 2 * pop) * z) / len(f_grid)
    dipoles.append(total / AREA)
increment = dipoles[1] - dipoles[0]
assert abs(increment - p_layer.sum()) < 2e-6


# Adiabatic current: perturbation theory, integrated over the distortion
def populations(lam):
    v = np.linalg.eigh(bloch(kz_grid(60), f_grid, lam))[1][..., :2]
    return np.sum(abs(v)**2, axis=-1).mean(axis=(0, 1))


def transport_rate(lam, step=1e-4):
    kz = kz_grid(60)
    e, v = np.linalg.eigh(bloch(kz, f_grid, lam))
    dlam = (bloch(kz, f_grid, lam + step) - bloch(kz, f_grid, lam - step)) / (2 * step)
    occ, emp = v[..., :2], v[..., 2:]
    x = dagger(occ) @ dlam @ emp
    y = dagger(emp) @ bloch(kz, f_grid, lam, True) @ occ
    denom = (e[..., :2, None] - e[..., None, 2:])**2
    return -2 * np.imag(np.sum(x * np.swapaxes(y, -1, -2) / denom, axis=(-1, -2))).mean()


nodes, weights = np.polynomial.legendre.leggauss(6)
moved = sum(w / 2 * transport_rate((x + 1) / 2) for x, w in zip(nodes, weights))
moved += heights(1.0) @ populations(1.0) - heights(0.0) @ populations(0.0)
P_current = (CORE @ (tau - heights(0.0)) - 2 * moved) / (AREA * C_LAT)
assert abs(P_current - P_layers) < 1e-6

# Origin shift: Wilson loops recomputed with all heights moved
SHIFT = 1.7
zbar_s = sheets(f_grid, 1.0, SHIFT).mean(axis=0)
planes = [((0,), (0,)), ((1,), ()), ((2,), (1,)), ((3,), ())]
p_plane, q_plane = partition(planes, tau, zbar)
p_layer_s, _ = partition(neutral, tau + SHIFT, zbar_s)
p_plane_s, _ = partition(planes, tau + SHIFT, zbar_s)
assert np.allclose(p_layer_s, p_layer, atol=1e-9)
assert np.allclose(p_plane_s - p_plane, q_plane * SHIFT / AREA, atol=1e-9)
assert abs(p_plane_s.sum() - p_layer.sum()) < 1e-9

# Local origins on the ions: charged planes lose part of the polarization
local_sum = -2 * np.sum(zbar - tau[ANION]) / AREA
missing = q_plane @ tau / AREA
assert abs(missing) > 1e-3 and abs(local_sum + missing - p_layer.sum()) < 1e-9

# Another neutral grouping: each anion with the cation above it
tau_up = tau + np.array([0.0, C_LAT, 0.0, 0.0])
p_other, q_other = partition([((0, 3), (0,)), ((2, 1), (1,))], tau_up, zbar)
assert np.all(q_other == 0)
quanta = (p_other.sum() / C_LAT - P_layers) * AREA
assert abs(quanta - round(quanta)) < 1e-9

to_si = constants.e * 1e20
print(f"in-plane constant a = {A_LAT:.1f} angstrom, period c = {C_LAT:.1f} angstrom")
print(f"cell area S = {AREA:.1f} angstrom^2")
print(f"cation displacements, layers 1, 2 = {DISP[0]:.2f}, {DISP[1]:.2f} angstrom")
print("site energies A1, C1, A2, C2 =", ", ".join(f"{x:.1f}" for x in ONSITE), "eV")
print(f"hopping in plane, between layers = {T_IN:.1f}, {T_Z:.1f} eV")
print(f"hopping decay length = {RHO:.1f} angstrom")
print(f"band gap on the grid = {gap:.4f} eV")
print(f"mean centres, sheets 1, 2 = {zbar[0]:.5f}, {zbar[1]:.5f} angstrom")
for f, z in zip(f_test, z_test):
    print(f"centres at f = {f:.0f} (no unit): {z[0]:.5f}, {z[1]:.5f} angstrom")
print(f"gap between sheets 1 and 2 = {gap_inside:.4f} angstrom")
print(f"gap between sheet 2 and next sheet 1 = {gap_next:.4f} angstrom")
print(f"largest centre difference, slab PzP vs loop = {slab_error:.1e} angstrom")
print(f"neutral layer p_1, p_2 = {p_layer[0]:.6f}, {p_layer[1]:.6f} e/angstrom")
print(f"point-ion part of p_1, p_2 = {DISP[0]/AREA:.6f}, {DISP[1]/AREA:.6f} e/angstrom")
print(f"sum of layer polarizations = {p_layer.sum():.6f} e/angstrom")
print(f"slab dipole increment per area = {increment:.6f} e/angstrom")
print(f"P from layers = {P_layers:.7f} e/angstrom^2")
print(f"P from determinant Berry phase = {P_berry:.7f} e/angstrom^2")
print(f"P from adiabatic current = {P_current:.7f} e/angstrom^2")
print(f"P from layers, converted = {P_layers*to_si:.5f} C/m^2")
print(f"polarization quantum e/S = {1/AREA:.5f} e/angstrom^2")
print(f"origin shift = {SHIFT:.1f} angstrom")
print(f"neutral p_1, p_2 after shift = {p_layer_s[0]:.6f}, {p_layer_s[1]:.6f} e/angstrom")
for name, q, p, ps in zip(("A1", "C1", "A2", "C2"), q_plane, p_plane, p_plane_s):
    print(f"plane {name}: charge {q:+.0f} e, p before, after = {p:.6f}, {ps:.6f} e/angstrom")
print(f"sum over planes after shift = {p_plane_s.sum():.6f} e/angstrom")
print(f"sum of plane dipoles, local origins = {local_sum:.6f} e/angstrom")
print(f"part missing from local sum = {missing:.6f} e/angstrom")
print(f"other neutral grouping p_1, p_2 = {p_other[0]:.6f}, {p_other[1]:.6f} e/angstrom")
print(f"change of P by regrouping = {quanta:.6f} quanta e/S")
print("finished without a failed check")
```

Output:

```
in-plane constant a = 4.0 angstrom, period c = 6.0 angstrom
cell area S = 16.0 angstrom^2
cation displacements, layers 1, 2 = 0.20, 0.10 angstrom
site energies A1, C1, A2, C2 = -2.0, 2.0, -3.0, 3.0 eV
hopping in plane, between layers = 0.4, 0.8 eV
hopping decay length = 1.0 angstrom
band gap on the grid = 4.0258 eV
mean centres, sheets 1, 2 = -0.01687, 2.95959 angstrom
centres at f = 0 (no unit): -0.02277, 2.95430 angstrom
centres at f = 2 (no unit): -0.01657, 2.95996 angstrom
centres at f = 4 (no unit): -0.00081, 2.97355 angstrom
gap between sheets 1 and 2 = 2.9551 angstrom
gap between sheet 2 and next sheet 1 = 3.0037 angstrom
largest centre difference, slab PzP vs loop = 4.1e-07 angstrom
neutral layer p_1, p_2 = 0.014609, 0.011301 e/angstrom
point-ion part of p_1, p_2 = 0.012500, 0.006250 e/angstrom
sum of layer polarizations = 0.025910 e/angstrom
slab dipole increment per area = 0.025910 e/angstrom
P from layers = 0.0043184 e/angstrom^2
P from determinant Berry phase = 0.0043184 e/angstrom^2
P from adiabatic current = 0.0043184 e/angstrom^2
P from layers, converted = 0.06919 C/m^2
polarization quantum e/S = 0.06250 e/angstrom^2
origin shift = 1.7 angstrom
neutral p_1, p_2 after shift = 0.014609, 0.011301 e/angstrom
plane A1: charge -1 e, p before, after = 0.002109, -0.104141 e/angstrom
plane C1: charge +1 e, p before, after = 0.012500, 0.118750 e/angstrom
plane A2: charge -1 e, p before, after = -0.182449, -0.288699 e/angstrom
plane C2: charge +1 e, p before, after = 0.193750, 0.300000 e/angstrom
sum over planes after shift = 0.025910 e/angstrom
sum of plane dipoles, local origins = 0.007160 e/angstrom
part missing from local sum = 0.018750 e/angstrom
other neutral grouping p_1, p_2 = 0.195859, 0.205051 e/angstrom
change of P by regrouping = 1.000000 quanta e/S
finished without a failed check
```
